# The Van Vleck susceptibility of dilute ions with an arbitrary gauge origin: a program that tests the result

```python
# Van Vleck susceptibility.  H = H0 - B M + B^2 D, field B along z, gauge origin R,
#   M = -(e/2) sum[(r-R) x v]_z - g muB S_z,  v = (i/hbar)[H0,r],  D = e^2/(8m) sum|rho-R|^2.
# xi = -d2F/dB2 = curie + vv + dia, with p_n the Boltzmann weights:
#   curie = (1/kT) sum_n p_n sum_{Em=En} |M_mn|^2
#   vv    = 2 sum_n p_n sum_{Em!=En} |M_mn|^2/(Em-En),   dia = -2<D>.
# Origin shift: curie invariant; d(vv) = -d(dia) = e^2/(4m)(N R^2 - 2 R.<X>), X = sum r_i.
# Systems: LS multiplet H0 = lam L.S; 2D Rashba electron (hbar=m=e=1); Li+ full CI (a.u.).
# A_J = sum_M |<J-1,M|S_z|J,M>|^2;  S_TRK = (2/m) sum_m |<m|P_y|0>|^2/(Em-E0).
import numpy as np, sympy as sp
import scipy.sparse as sps
from scipy.linalg import eigh
from scipy.special import logsumexp
from scipy import constants as sc
from pyscf import gto, fci

g_e = abs(sc.physical_constants['electron g factor'][0])
muB = sc.physical_constants['Bohr magneton'][0]
au_xi = sc.physical_constants['atomic unit of magnetizability'][0]
to_cgs = 1e6 / (4 * np.pi)

def weights(E, T):
    w = np.exp(-(E - E.min()) / T)
    return w / w.sum()

def van_vleck(E, U, M, D, T, tol=1e-8):
    p = weights(E, T)
    w = abs(U.conj().T @ M @ U) ** 2
    gap = E[None, :] - E[:, None]
    same = abs(gap) < tol
    curie = np.sum(p[:, None] * w * same) / T
    vv = 2 * np.sum(p[:, None] * np.where(same, 0, w / np.where(same, 1, gap)))
    dia = -2 * np.sum(p * np.einsum('in,in->n', U.conj(), D @ U).real)
    return curie, vv, dia

def curvature(f, f0, b):  # -f''(0) for an even f, Richardson-extrapolated
    c = lambda h: -2 * (f(h) - f0) / h ** 2
    return (4 * c(b) - c(2 * b)) / 3

free = lambda E, T: -T * logsumexp(-E / T)

# ---------------- LS multiplet (energies in K, moments in muB) ----------------
A_closed = lambda J, L, S: (J**2 - (L - S)**2) * ((L + S + 1)**2 - J**2) / (12 * J)
s_fac = lambda J, L, S: (J*(J+1) + S*(S+1) - L*(L+1)) / (2*J*(J+1))
Js, Ls, Ss = sp.symbols('J L S', positive=True)
assert sp.simplify(A_closed(Js, Ls, Ss) + A_closed(Js+1, Ls, Ss)
                   + s_fac(Js, Ls, Ss)**2 * Js*(Js+1)*(2*Js+1)/3 - (2*Js+1)*Ss*(Ss+1)/3) == 0

def angmom(j):
    m = np.arange(j, -j - 1, -1.0)
    up = np.diag(np.sqrt(j*(j+1) - m[1:]*(m[1:]+1)), 1)
    return up, up.T, np.diag(m)

def multiplet_closed(L, S, lam, T):
    Jv = np.arange(abs(L - S), L + S + 1.0)
    EJ = lam / 2 * Jv * (Jv + 1)
    pop = (2*Jv+1) * np.exp(-(EJ - EJ.min()) / T); pop /= pop.sum()
    cu = vv = 0.0
    for J, P in zip(Jv, pop):
        t = A_closed(J+1, L, S) / (lam*(J+1))
        if J > 0:
            cu += P * (1 + (g_e-1)*s_fac(J, L, S))**2 * J*(J+1) / (3*T)
            t -= A_closed(J, L, S) / (lam*J)
        vv += 2 * (g_e-1)**2 * P / (2*J+1) * t
    return cu, vv, pop

def multiplet_check(L, S, lam, T):
    Lp, Lm, Lz = angmom(L); Sp, Sm, Sz = angmom(S)
    IL, IS = np.eye(len(Lz)), np.eye(len(Sz))
    LS = np.kron(Lz, Sz) + 0.5 * (np.kron(Lp, Sm) + np.kron(Lm, Sp))
    SZ = np.kron(IL, Sz); M = -(np.kron(Lz, IS) + g_e * SZ)
    ev, U = np.linalg.eigh(LS)
    Jn = -0.5 + np.sqrt(0.25 + np.maximum(2*ev + L*(L+1) + S*(S+1), 0))
    Jn = np.round(2 * Jn) / 2
    w = (U.T @ SZ @ U) ** 2
    assert w[abs(Jn[:, None] - Jn[None, :]) > 1.5].max() < 1e-20
    for J in np.unique(Jn)[1:]:
        assert abs(w[np.ix_(Jn == J-1, Jn == J)].sum() - A_closed(J, L, S)) < 1e-10
    cu, vv, _ = van_vleck(lam*ev, U, M, 0*M, T, tol=1e-6)
    cc, vc, pop = multiplet_closed(L, S, lam, T)
    fd = curvature(lambda b: free(np.linalg.eigvalsh(lam*LS - b*M), T), free(lam*ev, T), 0.01*T)
    assert abs(cu - cc) < 1e-8*fd and abs(vv - vc) < 1e-8*fd
    assert abs(fd - cc - vc) < 1e-5*fd and vc > 0
    return cc, vc, fd, pop

multiplet_check(5, 2.5, 100.0, 150.0)
L, S, lam = 3, 3, 500.0
unit = sc.mu_0 * sc.N_A * muB**2 / sc.k
res = {T: multiplet_check(L, S, lam, T) for T in (10.0, 20.0, 300.0, 1e6)}
low = 8 * (g_e-1)**2 / lam
assert abs(res[10.0][2]/low - 1) < 1e-5 and abs(res[20.0][2]/low - 1) < 1e-5
high = (L*(L+1) + g_e**2 * S*(S+1)) / 3
assert abs(res[1e6][2]*1e6/high - 1) < 5e-3      # leading correction is of order lam/kT
print(f"f6 ion: L=S=3, lam/k = {lam:.0f} K, g = {g_e:.5f}, g_J = {1+(g_e-1)*s_fac(1,L,S):.5f}")
print(f"mu0 NA muB^2/k = {unit:.5e} m^3 K/mol")
print("A_J, J=1..6:", " ".join(f"{A_closed(J,L,S):.4f}" for J in range(1, 7)))
print("E_J-E_0 (K), J=0..3:", " ".join(f"{lam/2*J*(J+1):.0f}" for J in range(4)))
print("populations 300 K, J=0..3:", " ".join(f"{x:.5f}" for x in res[300.0][3][:4]))
print(f"T->0 limit chi = {low*unit:.4e} m^3/mol = {low*unit*to_cgs:.4e} cm^3/mol (cgs)")
for T in (20.0, 300.0):
    c, v, f, _ = res[T]
    print(f"T={T:.0f} K: Curie {c*unit:.4e}, VV {v*unit:.4e} m^3/mol")
    print(f"T={T:.0f} K: sum {(c+v)*unit:.4e}, from F(B) {f*unit:.4e} m^3/mol")
print(f"300 K total = {sum(res[300.0][:2])*unit*to_cgs:.4e} cm^3/mol (cgs)")
c, v, f, _ = res[1e6]
print(f"T=1e6 K, kT*xi (muB^2): Curie {c*1e6:.3f}, VV {v*1e6:.3f}, free L and S {high:.3f}")

# ---------------- 2D electron with Rashba coupling ----------------
N, w0, alpha, g2, T = 24, 1.1, 0.3, 2.0, 0.3
n1 = N + 6
a = sps.diags(np.sqrt(np.arange(1.0, n1)), 1).astype(complex)
x1, p1 = (a + a.T) / np.sqrt(2*w0), 1j*np.sqrt(w0/2) * (a.T - a)
I1, I2 = sps.identity(n1), sps.identity(2)
k3 = lambda u, v, s: sps.kron(sps.kron(u, v), s).tocsr()
X, Y, PX, PY = k3(x1, I1, I2), k3(I1, x1, I2), k3(p1, I1, I2), k3(I1, p1, I2)
sx, sy, sz = [k3(I1, I1, sps.csr_matrix(np.array(s, dtype=complex))) for s in
              ([[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]])]
Id = k3(I1, I1, I2)
keep = np.array([(i*n1 + j)*2 + s for i in range(n1) for j in range(n1)
                 for s in range(2) if i + j <= N])
cut = lambda A: A.tocsr()[keep][:, keep].toarray()
r2 = X@X + Y@Y
V = 0.5*X@X + 0.72*Y@Y + 0.2*X + 0.1*Y + 0.05*X@Y@Y + 0.04*X@X@Y + 0.03*r2@r2

def ham(B, R):  # minimal coupling written out from the definition
    kx, ky = PX - 0.5*B*(Y - R[1]*Id), PY + 0.5*B*(X - R[0]*Id)
    return 0.5*(kx@kx + ky@ky) + V + alpha*(sx@ky - sy@kx) + 0.25*g2*B*sz

H0 = ham(0.0, (0, 0))
VX, VY = 1j*(H0@X - X@H0), 1j*(H0@Y - Y@H0)
E, U = np.linalg.eigh(cut(H0)); p = weights(E, T)
avg = lambda A: np.sum(p * np.einsum('in,in->n', U.conj(), cut(A) @ U).real)

def parts(R, ux, uy):
    xs, ys = X - R[0]*Id, Y - R[1]*Id
    M = -0.5*(xs@uy - ys@ux) - 0.25*g2*sz
    assert abs(avg(M)) < 1e-10
    return van_vleck(E, U, cut(M), cut(xs@xs + ys@ys)/8, T)

R = np.array([0.7, -0.4]); cen = np.array([avg(X), avg(Y)])
o0, oR, oc = parts((0, 0), VX, VY), parts(R, VX, VY), parts(cen, VX, VY)
fds = [curvature(lambda b: free(np.linalg.eigvalsh(cut(ham(b, r))), T), free(E, T), 0.005)
       for r in ((0, 0), R)]
assert abs(fds[0] - sum(o0)) < 2e-6 and abs(fds[1] - sum(oR)) < 2e-6
for vel in (VX, VY):
    vm = U[:, :8].conj().T @ cut(vel) @ U[:, :8]
    assert max(abs(vm[i:i+2, i:i+2]).max() for i in range(0, 8, 2)) < 1e-6
trk = van_vleck(E, U, cut(VY), cut(0*Id), T)[1]
shift = 0.25 * (R@R - 2*R@cen)
assert abs(trk - 1) < 1e-6 and abs(R@cen) > 1e-2 and o0[0] > 1e-2
assert abs(oR[0] - o0[0]) < 1e-6
assert abs(oR[1] - o0[1] - shift) < 1e-6 and abs(oR[2] - o0[2] + shift) < 1e-6
assert abs(o0[1] - oc[1] - cen@cen/4) < 1e-6 and oc[1] > 0
n0, nR = parts((0, 0), PX, PY), parts(R, PX, PY)
assert abs(nR[0] - n0[0]) > 1e-3
print(f"Rashba model (hbar=m=e=1): alpha={alpha}, g={g2}, kT={T}, R=({R[0]}, {R[1]})")
print("V = 0.5x^2+0.72y^2+0.2x+0.1y+0.05xy^2+0.04x^2y+0.03r^4")
print(f"<r> = ({cen[0]:.6f}, {cen[1]:.6f}), thermal TRK sum = {trk:.8f}")
for lab, o in (("origin 0", o0), ("origin R", oR), ("centroid", oc)):
    print(f"{lab}: Curie {o[0]:.6f}, VV {o[1]:.6f}, dia {o[2]:.6f}, total {sum(o):.6f}")
print(f"from F(B): origin 0 {fds[0]:.6f}, origin R {fds[1]:.6f}")
print(f"predicted VV shift: R^2/4 = {R@R/4:.6f}, -R.<r>/2 = {-R@cen/2:.6f}, sum {shift:.6f}")
print(f"Curie with r x p in place of r x v: origin 0 {n0[0]:.6f}, origin R {nR[0]:.6f}")

# ---------------- Li+ full CI (atomic units) ----------------
def lithium(basis, d, check_fci):
    mol = gto.M(atom='Li 0 0 0', charge=1, basis=basis, unit='Bohr', verbose=0)
    n = mol.nao_nr()
    s, u = np.linalg.eigh(mol.intor('int1e_ovlp')); C = u / np.sqrt(s)
    t = lambda o: C.T @ o @ C
    h = t(mol.intor('int1e_kin') + mol.intor('int1e_nuc'))
    eri = mol.intor('int2e').reshape(n, n, n, n)
    for _ in range(4):
        eri = np.tensordot(eri, C, axes=([0], [0]))
    rows, cols, vals, k = [], [], [], 0
    for i in range(n):
        for j in range(i + 1):
            if i == j:
                rows.append(i*n+i); cols.append(k); vals.append(1.0)
            else:
                rows += [i*n+j, j*n+i]; cols += [k, k]; vals += [2**-0.5]*2
            k += 1
    Wt = sps.csr_matrix((vals, (cols, rows)), shape=(k, n*n))
    sym = lambda A: (Wt @ (Wt @ A).T).T          # spatially symmetric (singlet) space
    one = lambda o: sym(np.kron(o, np.eye(n)) + np.kron(np.eye(n), o))
    H = one(h) + sym(eri.transpose(0, 2, 1, 3).reshape(n*n, n*n))
    En, Un = np.linalg.eigh(H); c0 = Un[:, 0]; gap = En[1:] - En[0]
    if check_fci:
        e_ref = fci.direct_spin1.kernel(h, np.ascontiguousarray(eri), n, (1, 1))[0]
        assert abs(e_ref - En[0]) < 1e-7
    resp = lambda A: np.sum((Un[:, 1:].T @ (A @ c0))**2 / gap)
    s_trk = 2 * resp(one(t(mol.intor('int1e_ipovlp', comp=3)[1])))
    out = []
    for r in (0.0, d):
        mol.set_common_orig((r, 0, 0))
        ell = one(t(mol.intor('int1e_cg_irxp', comp=3)[2]))   # (r x grad)_z
        rr = mol.intor('int1e_rr', comp=9)
        rho2 = one(t(rr[0] + rr[4]))
        vv, dia = 0.5 * resp(ell), -0.25 * c0 @ rho2 @ c0
        fd = curvature(lambda b: eigh(H - 0.5j*b*ell + b*b/8*rho2, eigvals_only=True,
                                      subset_by_index=[0, 0])[0], En[0], 0.01)
        assert abs(fd - vv - dia) < 1e-5
        out.append((vv, dia, fd))
    assert abs(out[0][0]) < 1e-10
    assert abs(out[1][1] - out[0][1] + 2*d*d/4) < 1e-8
    assert abs(out[1][2] - out[0][2] - d*d/4*(s_trk - 2)) < 2e-5
    return n, En[0], s_trk, out

ex = [0.25 * 2.7**k for k in range(8)]
big = [[0, [e, 1.0]] for e in ex] + [[1, [e, 1.0]] for e in ex[:7]] + [[2, [e, 1.0]] for e in (1.5, 5.0)]
d = 2.0
mol_unit = sc.mu_0 * sc.N_A * au_xi
print(f"Li+ FCI, N = 2, shift d = {d} bohr; 1 a.u. of xi = {au_xi:.5e} J/T^2")
print("8s7p2d exponents (bohr^-2): s 0.25*2.7^k k=0..7, p k=0..6, d 1.5 and 5.0")
for name, bas in (("8s7p2d", {'Li': big}), ("cc-pVDZ", 'cc-pvdz')):
    n, e0, s_trk, out = lithium(bas, d, name == "cc-pVDZ")
    if name == "8s7p2d":
        assert abs(s_trk/2 - 1) < 0.01
        main = out[0][1]
    else:
        assert abs(s_trk - 2) > 0.1
    print(f"{name}: {n} orbitals, E0 = {e0:.6f} hartree, S_TRK = {s_trk:.5f}")
    print(f"  <x^2+y^2> at nucleus = {-4*out[0][1]:.6f} bohr^2")
    for lab, o in zip(("nucleus", "shifted"), out):
        print(f"  {lab}: VV {o[0]:.6f}, dia {o[1]:.6f}, sum {o[0]+o[1]:.6f}, E(B) {o[2]:.6f} a.u.")
    print(f"  origin error d^2(S_TRK-N)/4 = {d*d/4*(s_trk-2):.6f} a.u.")
print(f"Li+ chi (8s7p2d, nucleus) = {main*mol_unit:.4e} m^3/mol = {main*mol_unit*to_cgs:.4e} cm^3/mol (cgs)")
print("OK")
```

Output:

```
f6 ion: L=S=3, lam/k = 500 K, g = 2.00232, g_J = 1.50116
mu0 NA muB^2/k = 4.71425e-06 m^3 K/mol
A_J, J=1..6: 4.0000 7.5000 10.0000 11.0000 10.0000 6.5000
E_J-E_0 (K), J=0..3: 0 500 1500 3000
populations 300 K, J=0..3: 0.62475 0.35400 0.02105 0.00020
T->0 limit chi = 7.5778e-08 m^3/mol = 6.0302e-03 cm^3/mol (cgs)
T=20 K: Curie 1.4754e-17, VV 7.5778e-08 m^3/mol
T=20 K: sum 7.5778e-08, from F(B) 7.5778e-08 m^3/mol
T=300 K: Curie 9.8760e-09, VV 4.6750e-08 m^3/mol
T=300 K: sum 5.6626e-08, from F(B) 5.6626e-08 m^3/mol
300 K total = 4.5062e-03 cm^3/mol (cgs)
T=1e6 K, kT*xi (muB^2): Curie 17.992, VV 2.013, free L and S 20.037
Rashba model (hbar=m=e=1): alpha=0.3, g=2.0, kT=0.3, R=(0.7, -0.4)
V = 0.5x^2+0.72y^2+0.2x+0.1y+0.05xy^2+0.04x^2y+0.03r^4
<r> = (-0.181630, -0.073904), thermal TRK sum = 1.00000000
origin 0: Curie 0.554890, VV 0.115678, dia -0.229373, total 0.441194
origin R: Curie 0.554890, VV 0.326967, dia -0.440663, total 0.441194
centroid: Curie 0.554890, VV 0.106065, dia -0.219760, total 0.441194
from F(B): origin 0 0.441194, origin R 0.441194
predicted VV shift: R^2/4 = 0.162500, -R.<r>/2 = 0.048790, sum 0.211290
Curie with r x p in place of r x v: origin 0 0.758098, origin R 0.811801
Li+ FCI, N = 2, shift d = 2.0 bohr; 1 a.u. of xi = 7.89104e-29 J/T^2
8s7p2d exponents (bohr^-2): s 0.25*2.7^k k=0..7, p k=0..6, d 1.5 and 5.0
8s7p2d: 39 orbitals, E0 = -7.276202 hartree, S_TRK = 1.99814
  <x^2+y^2> at nucleus = 0.595722 bohr^2
  nucleus: VV 0.000000, dia -0.148931, sum -0.148931, E(B) -0.148931 a.u.
  shifted: VV 1.998138, dia -2.148931, sum -0.150792, E(B) -0.150792 a.u.
  origin error d^2(S_TRK-N)/4 = -0.001862 a.u.
cc-pVDZ: 14 orbitals, E0 = -7.236224 hartree, S_TRK = 0.20833
  <x^2+y^2> at nucleus = 0.594920 bohr^2
  nucleus: VV 0.000000, dia -0.148730, sum -0.148730, E(B) -0.148730 a.u.
  shifted: VV 0.208326, dia -2.148730, sum -1.940404, E(B) -1.940404 a.u.
  origin error d^2(S_TRK-N)/4 = -1.791674 a.u.
Li+ chi (8s7p2d, nucleus) = -8.8936e-12 m^3/mol = -7.0773e-07 cm^3/mol (cgs)
OK
```
